**Sign of the charge in ionized-impurity scattering: Born against partial waves**

For electrons scattered by $V=-Z e^{-\kappa r}/r$ (effective atomic units; $Z=+1$ donor, $Z=-1$ acceptor), the first-Born transport cross section is even in $Z$, while the full one has an odd part that starts at order $Z^3$. The program computes phase shifts $\delta_l$ at wave number $k$ by Numerov integration and asserts that the $l=0$ and $l=1$ phases agree with the variable-phase equation. It also asserts that the partial-wave sum agrees with angular quadrature of $|f|^2$, that Born phases reproduce the closed Born formula, and that weak-coupling phases reproduce the real part of the second Born amplitude and the $Z^3$ term. Further assertions cover the smaller asymmetry at a longer screening length and a case of reversed ordering at low energy. For a GaAs film with $10^{18}$ electrons per cm³ and rough typical parameters, the output gives 11.7 nm² for donors and 7.7 nm² for acceptors, against 9.8 nm² for both in the Born approximation. With this common Thomas–Fermi screening, a Born analysis of the resulting zero-temperature mobility overestimates the acceptor density by 19%; with Friedel-corrected screening lengths in the full cross sections the excess is about 17%. The output also sizes Friedel-corrected and Lindhard screening, thermal averaging, phonons, nonparabolicity and surface scattering.

## Program and output

```python
"""
Result under test: for carriers scattered by V(r) = -Z exp(-kappa r)/r, the
first-Born transport cross section is even in Z, while the full partial-wave
cross section has a sign-odd part that starts at order Z^3:
  sigma_odd = (16 pi Z^3/k^4) Int_0^{2k} q^2 atan(kappa q/2C)/((q^2+kappa^2) C) dq,
  C^2 = kappa^4 + 4 k^2 kappa^2 + k^2 q^2.
Symbols (effective atomic units, hbar = m* = e^2/(4 pi eps0 eps) = 1):
  k wave number, kappa inverse screening length, q momentum transfer,
  Z = +1 attractive (donor for electrons), Z = -1 repulsive (acceptor),
  delta_l phase shifts, sigma transport cross section.
Example: compensated n-type GaAs film, rough typical parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre, expit


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def series_factor(r, l, k, kappa, Z):
    """Regular solution divided by r^(l+1), as a power series near r = 0."""
    c = [1.0]
    for j in range(1, 10):
        s, fact = 0.0, 1.0
        for m in range(j):
            if m > 0:
                fact *= -kappa / m
            s += -2 * Z * fact * c[j - 1 - m]
        if j >= 2:
            s -= k**2 * c[j - 2]
        c.append(s / (j * (j + 2 * l + 1)))
    return sum(cj * r**j for j, cj in enumerate(c))


def phase_shifts(k, kappa, Z, kh=0.02):
    """Numerov integration of the radial equation, matched to free waves."""
    lmax = int(14 / (2 * np.arcsinh(kappa / (2 * k)))) + 4
    h = kh / max(k, kappa, 1.0)
    N = int(26 / (kappa * h)) + 1
    m = N - min(int(np.pi / (2 * k * h)), N // 4)
    r = h * np.arange(1, N + 1)
    base = -2 * Z * np.exp(-kappa * r) / r - k**2
    delta = np.zeros(lmax + 1)
    for l in range(lmax + 1):
        s = l + 2                       # first grid point used, r = s h
        rs = r[s - 1:]
        c = h * h / 12 * (l * (l + 1) / rs**2 + base[s - 1:])
        a = (2 + 12 * c / (1 - c)).tolist()
        u0 = series_factor(rs[0], l, k, kappa, Z)
        u1 = series_factor(rs[1], l, k, kappa, Z) * (rs[1] / rs[0])**(l + 1)
        y0, y1 = (1 - c[0]) * u0, (1 - c[1]) * u1
        for t in a[1:m - s]:
            y0, y1 = y1, t * y1 - y0
        um = y1 / (1 - c[m - s])
        for t in a[m - s:N - s]:
            y0, y1 = y1, t * y1 - y0
        uN = y1 / (1 - c[-1])
        rm, rN = r[m - 1], r[N - 1]
        A, B = um * rN, uN * rm
        num = A * spherical_jn(l, k * rN) - B * spherical_jn(l, k * rm)
        den = A * spherical_yn(l, k * rN) - B * spherical_yn(l, k * rm)
        delta[l] = np.arctan(num / den)
    return delta


def sigma_from_phases(k, d):
    l = np.arange(len(d) - 1)
    return 4 * np.pi / k**2 * np.sum((l + 1) * np.sin(d[:-1] - d[1:])**2)


def sigma_full(k, kappa, Z, kh=0.02):
    return sigma_from_phases(k, phase_shifts(k, kappa, Z, kh))


def sigma_born(k, kappa):
    b = 4 * k**2 / kappa**2
    return 2 * np.pi / k**4 * (np.log1p(b) - b / (1 + b))


def re_f2(q, k, kappa):
    C = np.sqrt(kappa**4 + 4 * k**2 * kappa**2 + k**2 * q**2)
    return 4 / (C * q) * np.arctan(kappa * q / (2 * C))


def sigma_odd(k, kappa):
    """Coefficient of Z^3 in the transport cross section."""
    def integrand(q):
        C = np.sqrt(kappa**4 + 4 * k**2 * kappa**2 + k**2 * q**2)
        return q**2 * np.arctan(kappa * q / (2 * C)) / ((q**2 + kappa**2) * C)
    return 16 * np.pi / k**4 * quad(integrand, 0, 2 * k)[0]


def amplitude(k, d, cos_theta):
    l = np.arange(len(d))
    P = np.array([eval_legendre(int(j), cos_theta) for j in l])
    return np.tensordot((2 * l + 1) * np.exp(1j * d) * np.sin(d), P, 1) / k


def friedel(d):
    return 2 / np.pi * np.sum((2 * np.arange(len(d)) + 1) * d)


# ---------------- example parameters (GaAs, rough typical values) -----------
mass, eps_s, eps_inf = 0.067, 12.9, 10.9
gap_eV, phonon_eV = 1.5, 0.036
n_cm, ND_cm, NA_cm = 1.0e18, 1.5e18, 0.5e18
film_nm, field_V_cm = 1000.0, 10.0
m_eff = mass * sc.m_e
a_m = 4 * np.pi * sc.epsilon_0 * eps_s * sc.hbar**2 / (m_eff * sc.e**2)
a_nm = a_m * 1e9
Ha_meV = sc.hbar**2 / (m_eff * a_m**2) / sc.e * 1e3
mob_unit = sc.e * a_m**2 / sc.hbar * 1e4          # cm^2/(V s)
to_red = 1e6 * a_m**3                             # cm^-3 -> per a*^3
n, ND, NA = n_cm * to_red, ND_cm * to_red, NA_cm * to_red
NI = ND + NA
kF = (3 * np.pi**2 * n)**(1 / 3)
kap = np.sqrt(4 * kF / np.pi)
EF_meV = kF**2 / 2 * Ha_meV

# ---------------- tests of the theory ---------------------------------------
# full phases against the variable-phase equation
dp, dm = phase_shifts(kF, kap, 1.0), phase_shifts(kF, kap, -1.0)
for Z, d in ((1.0, dp), (-1.0, dm)):
    for l in (0, 1):
        def slope(r, y):
            x = kF * r
            w = x * (spherical_jn(l, x) * np.cos(y) - spherical_yn(l, x) * np.sin(y))
            return 2 * Z * np.exp(-kap * r) / (r * kF) * w**2
        r0 = 1e-3
        start = Z * kF * r0**2 if l == 0 else 0.0
        sol = solve_ivp(slope, (r0, 26 / kap), [start], rtol=1e-9, atol=1e-12)
        assert abs(sol.y[0, -1] - d[l]) < 1e-5

# Born phases by quadrature: closed cross section and Friedel sum
rq, wq = gauss(0, 40 / kap, 600)
born_d = np.array([2 * kF * np.sum(wq * np.exp(-kap * rq) * rq
                                   * spherical_jn(l, kF * rq)**2)
                   for l in range(len(dp))])
lb = np.arange(len(born_d) - 1)
sB_sum = 4 * np.pi / kF**2 * np.sum((lb + 1) * (born_d[:-1] - born_d[1:])**2)
sB = sigma_born(kF, kap)
assert abs(sB_sum / sB - 1) < 1e-5
assert abs(friedel(born_d) - 1) < 1e-3

# weak coupling: linear phases, second Born amplitude, sign-odd cross section
zs = 0.05
wp, wm = phase_shifts(kF, kap, zs, 0.01), phase_shifts(kF, kap, -zs, 0.01)
assert np.max(np.abs((wp - wm) / (2 * zs) - born_d)) < 2e-3 * born_d[0]
for ct in (0.8, 0.0, -1.0):
    q = kF * np.sqrt(2 * (1 - ct))
    even = (amplitude(kF, wp, ct) + amplitude(kF, wm, ct)).real / 2
    assert abs(even / (zs**2 * re_f2(q, kF, kap)) - 1) < 0.02
odd_num = (sigma_from_phases(kF, wp) - sigma_from_phases(kF, wm)) / (2 * zs**3)
s3 = sigma_odd(kF, kap)
assert abs(odd_num / s3 - 1) < 0.01

# partial-wave sum against angular quadrature of |f|^2
sp, sm = sigma_from_phases(kF, dp), sigma_from_phases(kF, dm)
ct, wt = gauss(-1, 1, 120)
for d, s in ((dp, sp), (dm, sm)):
    direct = 2 * np.pi * np.sum(wt * (1 - ct) * np.abs(amplitude(kF, d, ct))**2)
    assert abs(direct / s - 1) < 1e-5
assert sp > sm

# asymmetry is smaller at four times the screening length, same k
asym = (sp - sm) / (sp + sm)
kap_weak = 0.25 * kap
wpl, wmi = sigma_full(kF, kap_weak, 1.0), sigma_full(kF, kap_weak, -1.0)
asym_weak = (wpl - wmi) / (wpl + wmi)
assert abs(asym_weak) < 0.6 * asym

# the order can reverse for a strong well at low energy
k_low = 0.1
scan = [(sigma_full(k_low, x, 1.0) / sigma_full(k_low, x, -1.0), x)
        for x in np.linspace(0.34, 0.66, 17)]
rev_ratio, rev_kap = min(scan)
assert rev_ratio < 1

# no donor bound state at the example's screening
hr = 0.005
rb = hr * np.arange(1, 6000)
e0 = eigh_tridiagonal(1 / hr**2 - np.exp(-kap * rb) / rb,
                      np.full(len(rb) - 1, -0.5 / hr**2),
                      select='i', select_range=(0, 0), eigvals_only=True)[0]
assert e0 > 0

# ---------------- mobilities in the degenerate limit ------------------------
def mobility(rate_sum):
    return mob_unit / (kF * rate_sum)

mu_born = mobility(NI * sB)
mu_full = mobility(ND * sp + NA * sm)
mu_don, mu_acc = mobility(NI * sp), mobility(NI * sm)
NI_app = NI_app_cm = (ND_cm + NA_cm) * mu_born / mu_full
NA_app_cm = (NI_app_cm - n_cm) / 2

# sign-dependent screening fixed by the Friedel sum rule
kap_p = brentq(lambda x: friedel(phase_shifts(kF, x, 1.0)) - 1,
               0.75 * kap, 1.3 * kap, xtol=1e-5)
kap_m = brentq(lambda x: friedel(phase_shifts(kF, x, -1.0)) + 1,
               0.75 * kap, 1.3 * kap, xtol=1e-5)
sp_f, sm_f = sigma_full(kF, kap_p, 1.0), sigma_full(kF, kap_m, -1.0)
assert sp_f > sm_f
mu_fr = mobility(ND * sp_f + NA * sm_f)

# Lindhard instead of Thomas-Fermi screening, at Born level
def lindhard_integrand(q):
    x = q / (2 * kF)
    F = 0.5 + (1 - x * x) / (4 * x) * np.log((1 + x) / abs(1 - x))
    return q**3 / (q**2 + kap**2 * F)**2
s_lind = 4 * np.pi / kF**4 * quad(lindhard_integrand, 1e-9, 2 * kF * (1 - 1e-10))[0]

# ---------------- thermal averages ------------------------------------------
def thermal(T):
    kT = sc.k * T / sc.e * 1e3 / Ha_meV
    kg, wg = gauss(0, np.sqrt(2 * (kF**2 / 2 + 40 * kT)), 500)
    occ = lambda mu: expit((mu - kg**2 / 2) / kT)
    mu = brentq(lambda x: np.sum(wg * kg**2 * occ(x)) / np.pi**2 - n,
                -20 * kT, kF**2 / 2 + 5 * kT)
    kap_T = np.sqrt(4 / np.pi * np.sum(wg * occ(mu)))
    k, w = gauss(0, np.sqrt(2 * (max(mu, 0) + 14 * kT)), 24)
    f = expit((mu - k**2 / 2) / kT)
    W = w * k**4 * f * (1 - f) / kT
    assert abs(np.sum(W) / (3 * np.pi**2 * n) - 1) < 2e-3
    sa = np.array([sigma_full(x, kap_T, 1.0) for x in k])
    sr = np.array([sigma_full(x, kap_T, -1.0) for x in k])
    avg = lambda t: np.sum(W * t) / np.sum(W)
    tau = 1 / (k * (ND * sa + NA * sr))
    tau_B = 1 / (k * NI * sigma_born(k, kap_T))
    ratio = avg(1 / (k * sr)) / avg(1 / (k * sa))
    return (mu * Ha_meV, a_nm / kap_T, mob_unit * avg(tau_B), mob_unit * avg(tau),
            avg(tau**2) / avg(tau)**2, ratio)


def phonon_rate(T):
    """Decay rate of a small occupation change at the Fermi energy, 1/s, from
    unscreened polar-optical scattering without the in-scattering term."""
    hw = phonon_eV * sc.e
    coupling = (sc.e**2 / (4 * np.pi * sc.epsilon_0 * sc.hbar)
                * np.sqrt(m_eff / (2 * hw)) * (1 / eps_inf - 1 / eps_s))
    x = hw / (sc.k * T)
    blocked = 1 / np.expm1(x) + 1 / (np.exp(x) + 1)
    ratio = EF_meV / (phonon_eV * 1e3)
    assert ratio > 1
    return (2 * coupling * hw / sc.hbar / np.sqrt(ratio) * blocked
            * (np.arcsinh(np.sqrt(ratio)) + np.arccosh(np.sqrt(ratio))))


imp_rate = sc.e / (m_eff * mu_full * 1e-4)
mfp_nm = a_nm / (ND * sp + NA * sm)

# ---------------- printed results -------------------------------------------
A2 = a_nm**2
print(f"mass {mass} m_e, eps {eps_s}, eps_inf {eps_inf}, gap {gap_eV} eV (rough)")
print(f"n, N_D, N_A = {n_cm:.2e}, {ND_cm:.2e}, {NA_cm:.2e} cm^-3")
print(f"effective Bohr radius = {a_nm:.3f} nm; energy unit = {Ha_meV:.3f} meV")
print(f"k_F = {kF / a_nm:.4f} nm^-1; k_F a* = {kF:.4f}; E_F = {EF_meV:.2f} meV")
print(f"screening length = {a_nm / kap:.3f} nm; kappa a* = {kap:.4f}")
print(f"b = 4k^2/kappa^2 = {4 * kF**2 / kap**2:.3f}")
for l in range(5):
    print(f"l={l} phase (rad): donor {dp[l]:.4f}, acceptor {dm[l]:.4f}, "
          f"Born +/-{born_d[l]:.4f}")
print(f"sigma Born = {sB * A2:.3f} nm^2")
print(f"sigma odd term (order Z^3) = {s3 * A2:.3f} nm^2")
print(f"sigma to third order: donor {(sB + s3) * A2:.3f}, "
      f"acceptor {(sB - s3) * A2:.3f} nm^2")
print(f"sigma full: donor {sp * A2:.3f}, acceptor {sm * A2:.3f} nm^2")
print(f"full ratio donor/acceptor = {sp / sm:.3f}; asymmetry = {asym:.4f}")
print(f"weak-Z odd part / formula, Z={zs}: {odd_num / s3:.5f}")
print(f"asymmetry with screening length x4 = {asym_weak:.4f}")
print(f"reversal: k a*={k_low}, kappa a*={rev_kap:.2f}, "
      f"donor/acceptor = {rev_ratio:.4f}")
print(f"lowest s level in a {rb[-1]:.0f} a* box = {e0 * Ha_meV:.4f} meV (positive)")
print(f"T=0 mobility, film: Born {mu_born:.0f}, full {mu_full:.0f} cm^2/Vs")
print(f"T=0 mobility, all {ND_cm + NA_cm:.1e} cm^-3 centres donors: {mu_don:.0f} cm^2/Vs")
print(f"T=0 mobility, all centres acceptors, same n: {mu_acc:.0f} cm^2/Vs")
print(f"Born-inferred total centres = {NI_app_cm:.3e} cm^-3")
print(f"Born-inferred acceptors = {NA_app_cm:.3e} cm^-3")
for dens in (3e17, 1e18, 3e18):
    kd = (3 * np.pi**2 * dens * to_red)**(1 / 3)
    xd = np.sqrt(4 * kd / np.pi)
    rd = sigma_full(kd, xd, 1.0) / sigma_full(kd, xd, -1.0)
    print(f"n = {dens:.0e} cm^-3: sigma donor/acceptor = {rd:.3f}")
print(f"Friedel sum, common screening: donor {friedel(dp):.4f}, "
      f"acceptor {friedel(dm):.4f}")
print(f"Friedel-corrected length: donor {a_nm / kap_p:.3f}, "
      f"acceptor {a_nm / kap_m:.3f} nm")
print(f"Friedel-corrected sigma: donor {sp_f * A2:.3f}, acceptor {sm_f * A2:.3f} nm^2")
print(f"Friedel-corrected ratio = {sp_f / sm_f:.3f}; film mobility {mu_fr:.0f} cm^2/Vs")
print(f"Lindhard/Thomas-Fermi Born sigma = {s_lind / sB:.3f}")
for T in (77.0, 300.0):
    mu_c, lam, mB, mF, hall, rat = thermal(T)
    print(f"T={T:.0f} K: chem. potential {mu_c:.2f} meV, screening length {lam:.3f} nm")
    print(f"  mobility Born {mB:.0f}, full {mF:.0f} cm^2/Vs; Hall factor {hall:.3f}")
    print(f"  acceptor-only/donor-only mobility = {rat:.3f}")
    print(f"  phonon/impurity rate at E_F = {phonon_rate(T) / imp_rate:.4f}")
np_shift = 2 * (1 - mass)**2 / gap_eV * EF_meV * 1e-3
print(f"nonparabolic mass increase at E_F = {100 * np_shift:.1f} %")
print(f"mean free path = {mfp_nm:.1f} nm; k_F times path = {kF * mfp_nm / a_nm:.1f}")
print(f"surface correction, {film_nm:.0f} nm film = {100 * 3 * mfp_nm / (8 * film_nm):.1f} %")
print(f"mean centre spacing N_I^(-1/3) = {a_nm * NI**(-1 / 3):.2f} nm")
print(f"energy gain per path at {field_V_cm:.0f} V/cm = "
      f"{field_V_cm * mfp_nm * 1e-7 * 1e3:.4f} meV")
print("verified")
```

Output:

```
mass 0.067 m_e, eps 12.9, eps_inf 10.9, gap 1.5 eV (rough)
n, N_D, N_A = 1.00e+18, 1.50e+18, 5.00e+17 cm^-3
effective Bohr radius = 10.189 nm; energy unit = 10.956 meV
k_F = 0.3094 nm^-1; k_F a* = 3.1520; E_F = 54.42 meV
screening length = 5.086 nm; kappa a* = 2.0033
b = 4k^2/kappa^2 = 9.902
l=0 phase (rad): donor 0.4150, acceptor -0.3428, Born +/-0.3790
l=1 phase (rad): donor 0.1459, acceptor -0.1313, Born +/-0.1382
l=2 phase (rad): donor 0.0615, acceptor -0.0581, Born +/-0.0598
l=3 phase (rad): donor 0.0280, acceptor -0.0271, Born +/-0.0276
l=4 phase (rad): donor 0.0133, acceptor -0.0130, Born +/-0.0132
sigma Born = 9.784 nm^2
sigma odd term (order Z^3) = 2.158 nm^2
sigma to third order: donor 11.942, acceptor 7.626 nm^2
sigma full: donor 11.744, acceptor 7.711 nm^2
full ratio donor/acceptor = 1.523; asymmetry = 0.2073
weak-Z odd part / formula, Z=0.05: 0.99984
asymmetry with screening length x4 = 0.0753
reversal: k a*=0.1, kappa a*=0.42, donor/acceptor = 0.0447
lowest s level in a 30 a* box = 0.0560 meV (positive)
T=0 mobility, film: Born 2510, full 2287 cm^2/Vs
T=0 mobility, all 2.0e+18 cm^-3 centres donors: 2091 cm^2/Vs
T=0 mobility, all centres acceptors, same n: 3184 cm^2/Vs
Born-inferred total centres = 2.195e+18 cm^-3
Born-inferred acceptors = 5.973e+17 cm^-3
n = 3e+17 cm^-3: sigma donor/acceptor = 1.928
n = 1e+18 cm^-3: sigma donor/acceptor = 1.523
n = 3e+18 cm^-3: sigma donor/acceptor = 1.311
Friedel sum, common screening: donor 1.0461, acceptor -0.9558
Friedel-corrected length: donor 4.970, acceptor 5.200 nm
Friedel-corrected sigma: donor 11.484, acceptor 7.915 nm^2
Friedel-corrected ratio = 1.451; film mobility 2318 cm^2/Vs
Lindhard/Thomas-Fermi Born sigma = 1.058
T=77 K: chem. potential 53.74 meV, screening length 5.119 nm
  mobility Born 2641, full 2421 cm^2/Vs; Hall factor 1.045
  acceptor-only/donor-only mobility = 1.492
  phonon/impurity rate at E_F = 0.0083
T=300 K: chem. potential 41.88 meV, screening length 5.704 nm
  mobility Born 3811, full 3629 cm^2/Vs; Hall factor 1.287
  acceptor-only/donor-only mobility = 1.296
  phonon/impurity rate at E_F = 0.4994
nonparabolic mass increase at E_F = 6.3 %
mean free path = 46.6 nm; k_F times path = 14.4
surface correction, 1000 nm film = 1.7 %
mean centre spacing N_I^(-1/3) = 7.94 nm
energy gain per path at 10 V/cm = 0.0466 meV
verified
```
